# Weibull Slope of Oxide Breakdown from Area Scaling Alone: a numerical check

```python
# Result under test: for capacitors of equal oxide and stress whose breakdown
# sites are independent and uniform over the area, with Weibull lifetimes,
#     slope = ln(area_large/area_small) / ln(life_small/life_large).
# life = characteristic lifetime (63.2 % failed); survival = exp(-sites), where
# sites = mean number of breakdown sites = (area/area_small)*(t/life_small)**slope.
# Shifts of the slope are (slope after correcting for the effect) - (plain slope).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import gamma

rng = np.random.default_rng(12345)

# Round model inputs, roughly typical of thin SiO2 on silicon under stress
area_small, area_large = 1e-6, 1e-4        # cm2
life_small, life_large = 20000.0, 1000.0   # s
devices = 50                               # per set
thickness = 2.5                            # nm
gate_voltage, oxide_voltage = 3.5, 3.0     # V
barrier, mass_ratio = 3.1, 0.42            # eV, oxide mass / electron mass
temperature = 398.15                       # K
series_resistance = 100.0                  # ohm
voltage_exponent = 40.0                    # life ~ voltage**(-exponent)
activation = 0.6                           # eV
thickness_offset = 0.01                    # nm, large set thicker
temperature_offset = 1.0                   # K, large set cooler
edge_loss = 0.1                            # um lost at each edge
defect_density = 10.0                      # extrinsic defects per cm2
cluster_shape = 5.0                        # gamma shape of the site rate

area_ratio = area_large / area_small
life_ratio = life_small / life_large
slope = np.log(area_ratio) / np.log(life_ratio)
area_middle = np.sqrt(area_small * area_large)
life_middle = life_small * (area_small / area_middle) ** (1 / slope)


def crossing(survival):
    """Time at which the survival probability has fallen to 1/e."""
    return np.exp(brentq(lambda u: survival(np.exp(u)) - np.exp(-1),
                         0.0, np.log(1e6), xtol=1e-12))


def sites(t, area, exponent=slope):
    return area / area_small * (t / life_small) ** exponent


# Test: a large device as the first failure among 100 small ones
quantile = 1 - np.exp(-1)
for true_slope in (1.0, 1.54, 3.0):
    parts = rng.weibull(true_slope, (20000, 100))
    single = rng.weibull(true_slope, 20000)
    q_small = np.quantile(single, quantile)
    q_large = np.quantile(parts.min(axis=1), quantile)
    q_middle = np.quantile(parts[:, :10].min(axis=1), quantile)
    recovered = np.log(100) / np.log(q_small / q_large)
    assert abs(recovered / true_slope - 1) < 0.015   # about 5 sampling sigmas
    assert abs(q_middle / np.sqrt(q_small * q_large) - 1) < 0.04
    if true_slope == 1.54:
        simulated_slope = recovered

# Test: for a non-Weibull site law the quotient is the mean logarithmic slope,
# and the middle area exposes the departure from a power law
times = [brentq(lambda t: a * (t + t**3) - 1, 1e-6, 2, xtol=1e-14)
         for a in (1, 10, 100)]
quotient = np.log(100) / np.log(times[0] / times[2])
log_range = np.log(times[0] / times[2])
mean_slope = quad(lambda u: (1 + 3 * np.exp(2 * u)) / (1 + np.exp(2 * u)),
                  np.log(times[2]), np.log(times[0]))[0] / log_range
assert abs(quotient - mean_slope) < 1e-8
middle_misfit = times[1] / np.sqrt(times[0] * times[2]) - 1
assert abs(middle_misfit) > 0.1

# Test: mean lifetimes and medians have the same ratio as characteristic lives
means = [quad(lambda u: np.exp(u - sites(np.exp(u), a)), -10, 14,
              limit=200)[0] for a in (area_small, area_large)]
medians = [brentq(lambda t: np.exp(-sites(t, a)) - 0.5, 1, 1e6)
           for a in (area_small, area_large)]
assert abs(means[0] / means[1] / life_ratio - 1) < 1e-6
assert abs(medians[0] / medians[1] / life_ratio - 1) < 1e-6

# Sampling error when the ratio comes from the difference of mean log lives
log_spread = np.pi / (slope * np.sqrt(6))


def log_density(u):
    return slope * np.exp(slope * u - np.exp(slope * u))


first = quad(lambda u: u * log_density(u), -25, 4, limit=200)[0]
second = quad(lambda u: u * u * log_density(u), -25, 4, limit=200)[0]
assert abs(np.sqrt(second - first**2) - log_spread) < 1e-6
sigma_log_ratio = log_spread * np.sqrt(2 / devices)
sigma_slope = slope * sigma_log_ratio / np.log(life_ratio)
logs_small = np.log(life_small * rng.weibull(slope, (20000, devices)))
logs_large = np.log(life_large * rng.weibull(slope, (20000, devices)))
estimates = np.log(area_ratio) / (logs_small.mean(1) - logs_large.mean(1))
# The linear error formula omits terms of relative size about one percent
assert abs(estimates.std() / sigma_slope - 1) < 0.04


# Clustering: the site rate varies between devices by a gamma law of mean one
def clustered_survival(t, area, exponent=slope):
    return quad(lambda g: gamma.pdf(g, cluster_shape, scale=1 / cluster_shape)
                * np.exp(-g * sites(t, area, exponent)), 0, 8,
                epsabs=1e-12, limit=200)[0]


clustered_lives = [crossing(lambda t: clustered_survival(t, a))
                   for a in (area_small, area_large)]
clustered_ratio = clustered_lives[0] / clustered_lives[1]
assert abs(clustered_ratio / life_ratio - 1) < 1e-6
within_slope = slope * cluster_shape * (1 - np.exp(-1 / cluster_shape))
step = 1e-3
weibits = [np.log(-np.log(clustered_survival(
    clustered_lives[0] * np.exp(s), area_small))) for s in (-step, step)]
assert abs((weibits[1] - weibits[0]) / (2 * step) - within_slope) < 1e-4

# Clustering seen by the small devices only
sites_needed = cluster_shape * (np.exp(1 / cluster_shape) - 1)
slope_cluster = np.log(area_ratio * sites_needed) / np.log(life_ratio)
t_small = crossing(lambda t: clustered_survival(t, area_small, slope_cluster))
t_large = crossing(lambda t: np.exp(-sites(t, area_large, slope_cluster)))
assert abs(t_small / t_large / life_ratio - 1) < 1e-6

# Extrinsic defects, taken as failed at once
slope_defect = np.log(area_ratio * (1 - defect_density * area_small)
                      / (1 - defect_density * area_large)) / np.log(life_ratio)
defect_lives = [crossing(lambda t: np.exp(-defect_density * a
                                          - sites(t, a, slope_defect)))
                for a in (area_small, area_large)]
assert abs(defect_lives[0] / defect_lives[1] / life_ratio - 1) < 1e-8

# Tunnelling current through a trapezoidal barrier (WKB, thermal supply).
# The transmission is assumed to depend only on the emitter's normal energy.
# With transverse momentum conserved and this oxide mass, the current would be
# smaller by the factor mass_ratio: about 0.31 A/cm2, for which the slope shift
# from series resistance is about -0.018.
wave_factor = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar
kt = const.k * temperature / const.e       # eV


def wkb_exponent(energy, width_nm):
    entry = barrier - energy
    leave = max(entry - oxide_voltage, 0.0)
    return (4 / 3 * wave_factor * width_nm * 1e-9 / oxide_voltage
            * (entry**1.5 - leave**1.5))


for energy in (0.0, 0.3):
    direct = quad(lambda x: 2 * wave_factor * thickness * 1e-9 * np.sqrt(
        max(barrier - energy - oxide_voltage * x, 0.0)), 0, 1,
        points=[min((barrier - energy) / oxide_voltage, 0.999)], limit=200)[0]
    assert abs(direct / wkb_exponent(energy, thickness) - 1) < 1e-5


def current_density(width_nm):
    """Current density in A/cm2; energies are measured from the Fermi level."""
    integral = quad(lambda e: np.exp(-wkb_exponent(e, width_nm))
                    * np.log1p(np.exp(-e / kt)), -1.5, 1.0,
                    points=[0.0, 0.1], epsabs=0, limit=200)[0]
    supply = const.m_e * const.e**3 / (2 * np.pi**2 * const.hbar**3)
    return supply * kt * integral / 1e4


current = current_density(thickness)
drop_small = current * area_small * series_resistance
drop_large = current * area_large * series_resistance


def slope_for(log_life_ratio, ratio_of_areas=area_ratio):
    return np.log(ratio_of_areas) / log_life_ratio


log_ratio = np.log(life_ratio)
log_resistance = voltage_exponent * np.log((1 - drop_small / gate_voltage)
                                           / (1 - drop_large / gate_voltage))
log_thickness = np.log(current / current_density(thickness + thickness_offset))
log_temperature = activation * const.e / const.k * (
    1 / (temperature - temperature_offset) - 1 / temperature)
side_small, side_large = 1e4 * np.sqrt(area_small), 1e4 * np.sqrt(area_large)
active_ratio = ((side_large - 2 * edge_loss) / (side_small - 2 * edge_loss))**2
shift_resistance = slope_for(log_ratio + log_resistance) - slope
shift_thickness = slope_for(log_ratio + log_thickness) - slope
shift_temperature = slope_for(log_ratio + log_temperature) - slope
shift_edge = slope_for(log_ratio, active_ratio) - slope

print(f"small area: {area_small:.0e} cm2")
print(f"large area: {area_large:.0e} cm2")
print(f"life, small set: {life_small:.0f} s")
print(f"life, large set: {life_large:.0f} s")
print(f"area ratio: {area_ratio:.1f}")
print(f"life ratio: {life_ratio:.1f}")
print(f"ln(area ratio): {np.log(area_ratio):.4f}")
print(f"ln(life ratio): {log_ratio:.4f}")
print(f"Weibull slope: {slope:.4f}")
print(f"inverse slope (area exponent): {1 / slope:.4f}")
print(f"middle area: {area_middle:.0e} cm2")
print(f"predicted life at middle area: {life_middle:.0f} s")
print(f"simulated slope (true 1.54): {simulated_slope:.3f}")
print(f"non-Weibull law t+t^3, quotient: {quotient:.4f}")
print(f"non-Weibull law, mean log slope: {mean_slope:.4f}")
print(f"non-Weibull middle-life misfit: {100 * middle_misfit:.1f} %")
print(f"mean life, small set: {means[0]:.0f} s")
print(f"mean life, large set: {means[1]:.1f} s")
print(f"median life, small set: {medians[0]:.0f} s")
print(f"median life, large set: {medians[1]:.1f} s")
print(f"devices per set: {devices}")
print(f"standard deviation of ln(life): {log_spread:.4f}")
print(f"sampling error of ln(life ratio): {sigma_log_ratio:.4f}")
print(f"sampling error of slope: {sigma_slope:.4f}")
print(f"same, simulated experiments: {estimates.std():.4f}")
print(f"cluster shape: {cluster_shape:.1f}")
print(f"life ratio with equal clustering: {clustered_ratio:.4f}")
print(f"within-set slope at characteristic life, clustered: {within_slope:.4f}")
print(f"sites at 63.2 %, clustered: {sites_needed:.4f}")
print(f"slope shift, small set clustered: {slope_cluster - slope:+.4f}")
print(f"oxide thickness: {thickness:.2f} nm")
print(f"gate voltage: {gate_voltage:.2f} V")
print(f"oxide voltage: {oxide_voltage:.2f} V")
print(f"oxide field: {oxide_voltage / thickness * 10:.1f} MV/cm")
print(f"barrier: {barrier:.2f} eV")
print(f"oxide mass: {mass_ratio:.2f} electron masses")
print(f"temperature: {temperature:.2f} K")
print(f"WKB exponent at Fermi level: {wkb_exponent(0, thickness):.2f}")
print(f"tunnel current density: {current:.2f} A/cm2")
print(f"series resistance: {series_resistance:.0f} ohm")
print(f"voltage loss, large device: {1e3 * drop_large:.2f} mV")
print(f"voltage acceleration exponent: {voltage_exponent:.0f}")
print(f"slope shift, series resistance: {shift_resistance:+.4f}")
print(f"thickness offset: {thickness_offset:.3f} nm")
print(f"slope shift, thickness: {shift_thickness:+.4f}")
print(f"activation energy: {activation:.2f} eV")
print(f"temperature offset: {temperature_offset:.1f} K")
print(f"slope shift, temperature: {shift_temperature:+.4f}")
print(f"edge loss per side: {edge_loss:.2f} um")
print(f"active area ratio: {active_ratio:.2f}")
print(f"slope shift, edge loss: {shift_edge:+.4f}")
print(f"extrinsic defect density: {defect_density:.0f} per cm2")
print(f"slope shift, extrinsic defects: {slope_defect - slope:+.5f}")
print("all assertions hold")
```

Output:

```
small area: 1e-06 cm2
large area: 1e-04 cm2
life, small set: 20000 s
life, large set: 1000 s
area ratio: 100.0
life ratio: 20.0
ln(area ratio): 4.6052
ln(life ratio): 2.9957
Weibull slope: 1.5372
inverse slope (area exponent): 0.6505
middle area: 1e-05 cm2
predicted life at middle area: 4472 s
simulated slope (true 1.54): 1.542
non-Weibull law t+t^3, quotient: 1.0905
non-Weibull law, mean log slope: 1.0905
non-Weibull middle-life misfit: 19.9 %
mean life, small set: 18004 s
mean life, large set: 900.2 s
median life, small set: 15757 s
median life, large set: 787.9 s
devices per set: 50
standard deviation of ln(life): 0.8343
sampling error of ln(life ratio): 0.1669
sampling error of slope: 0.0856
same, simulated experiments: 0.0856
cluster shape: 5.0
life ratio with equal clustering: 20.0000
within-set slope at characteristic life, clustered: 1.3933
sites at 63.2 %, clustered: 1.1070
slope shift, small set clustered: +0.0339
oxide thickness: 2.50 nm
gate voltage: 3.50 V
oxide voltage: 3.00 V
oxide field: 12.0 MV/cm
barrier: 3.10 eV
oxide mass: 0.42 electron masses
temperature: 398.15 K
WKB exponent at Fermi level: 20.02
tunnel current density: 0.73 A/cm2
series resistance: 100 ohm
voltage loss, large device: 7.28 mV
voltage acceleration exponent: 40
slope shift, series resistance: -0.0412
thickness offset: 0.010 nm
slope shift, thickness: -0.0438
activation energy: 0.60 eV
temperature offset: 1.0 K
slope shift, temperature: -0.0223
edge loss per side: 0.10 um
active area ratio: 103.71
slope shift, edge loss: +0.0122
extrinsic defect density: 10 per cm2
slope shift, extrinsic defects: +0.00033
all assertions hold
```
